# Why a ballistic cross can show a negative bend resistance

Four narrow wires meet in a cross made from a two-dimensional electron gas. Current enters through the left arm and leaves through the top arm, while a voltmeter connects the bottom and right arms. In an ordinary resistive film, the bottom arm lies on the source side of the bend and has the higher voltage. If electrons cross the junction without scattering, the sign can reverse. No energy is being created, yet voltage divided by current is negative. What does this ratio measure?

## Currents from transmissions

Number the contacts around the edge: left 1, top 2, right 3, bottom 4. Let $T_{ij}$ be the transmission from contact $j$ to contact $i$, summed over modes but not spin, and let $N_i$ be the number of open modes in arm $i$. I assume linear response and a common contact temperature; $T_{ij}$ is then the thermal average around the Fermi energy.

One spin-degenerate mode carries particle current $(2/h)\,dE$ in an energy interval $dE$. Contact $i$ has electrochemical potential $\mu_i=-eV_i$, and each electron has charge $-e$. The two minus signs cancel, so the electrical current entering the conductor is

$$I_i=\frac1{R_0}\Big(N_iV_i-\sum_jT_{ij}V_j\Big),\qquad R_0=\frac h{2e^2}.$$

Equal voltages must give no current, so $\sum_jT_{ij}=N_i$. Every injected electron must leave somewhere, so $\sum_iT_{ij}=N_j$. The first condition gives

$$I_i=\frac1{R_0}\sum_jT_{ij}(V_i-V_j).$$

## The symmetric cross

At zero magnetic field, a fourfold symmetric cross has two transmissions between different arms: $T_F$ straight ahead and $T_T$ into each side arm. Set $V_2=0$ and $V_1=U$. The floating contacts carry no net current:

$$(T_F+2T_T)V_3=T_FU+T_TV_4,$$
$$(T_F+2T_T)V_4=T_TU+T_TV_3.$$

Contact 3 faces the source; contact 4 faces the drain. Subtracting the first equation from the second gives

$$\delta\equiv V_4-V_3=U\,\frac{T_T-T_F}{T_F+3T_T}.$$

If $T_F>T_T$, contact 3 receives more of its carriers from the source than contact 4 does, and its voltage is higher. That is the negative sign.

To turn the voltage ratio into a resistance we need the current. Adding the probe equations gives $V_3+V_4=U$, so $U-V_3=(U+\delta)/2$ and $U-V_4=(U-\delta)/2$. Therefore

$$R_0I=T_TU+T_F\frac{U+\delta}2+T_T\frac{U-\delta}2$$
$$=\frac U2\left[T_F+3T_T-\frac{(T_F-T_T)^2}{T_F+3T_T}\right]
=\frac{4T_T(T_F+T_T)}{T_F+3T_T}\,U.$$

The last step factors a difference of squares. Hence

$$R_{12}=\frac UI=R_0\frac{T_F+3T_T}{4T_T(T_F+T_T)}>0,$$
$$R_B=\frac{V_4-V_3}I=R_0\frac{T_T-T_F}{4T_T(T_F+T_T)}.$$

For $T_F\to0$, $R_B/R_{12}\to1/3$. For $T_T\to0$ at fixed $T_F$, the ratio approaches $-1$ and both magnitudes diverge, because the bend is almost disconnected. A floating probe cannot lie outside the source–drain voltage range, so $|R_B|\le R_{12}$.

Without the symmetry, define $g_3=T_{31}+T_{32}+T_{34}$ and $g_4=T_{41}+T_{42}+T_{43}$. The probe equations are $g_3V_3-T_{34}V_4=T_{31}U$ and $g_4V_4-T_{43}V_3=T_{41}U$. With $\Delta=g_3g_4-T_{34}T_{43}$, they give

$$V_3=\frac{T_{31}g_4+T_{34}T_{41}}\Delta U,\qquad
V_4=\frac{T_{41}g_3+T_{43}T_{31}}\Delta U.$$

In the difference, $g_3-T_{34}=T_{31}+T_{32}$ and $g_4-T_{43}=T_{41}+T_{42}$. The products $T_{41}T_{31}$ cancel, leaving

$$R_B=R_{12}\frac{T_{41}T_{32}-T_{42}T_{31}}\Delta .$$

Here $\Delta>0$ when the probes are connected to the current contacts. The formula also holds in a magnetic field. It was tested on 200 random unitary scatterers; 89 had negative $R_B$, while all their two-terminal resistances were positive.

## Where positivity resides

The supplied power is

$$P=\sum_iI_iV_i=\frac1{R_0}\sum_{ij}T_{ij}(V_i^2-V_iV_j).$$

Equal row and column sums imply $\sum_{ij}T_{ij}V_i^2=\sum_{ij}T_{ij}V_j^2$. Replacing $V_i^2$ by the mean of $V_i^2$ and $V_j^2$ gives

$$P=\frac1{2R_0}\sum_{ij}T_{ij}(V_i-V_j)^2\ge0.$$

If current enters at $a$ and leaves at $b$, then $P=I(V_a-V_b)=I^2R_{ab}$. In a connected conductor, a nonzero current requires unequal voltages, so $R_{ab}>0$. By contrast, $I(V_4-V_3)$ combines a current at one pair of contacts with a voltage at another. It is not a power, and positive dissipation does not fix its sign.

At zero field $T_{ij}=T_{ji}$. With a fixed voltage reference we may write $V_i=\sum_jZ_{ij}I_j$, where $Z$ is symmetric. Then $R_{ab}=Z_{aa}+Z_{bb}-2Z_{ab}$, and

$$R_B=Z_{41}-Z_{42}-Z_{31}+Z_{32}
=\tfrac12(R_{13}+R_{24}-R_{14}-R_{23}).$$

The diagonal terms cancel. In the symmetric cross this becomes $R_B=R_{13}-R_{12}$: opposite-arm resistance minus adjacent-arm resistance. Both are positive; their difference is negative when going straight is easier than turning.

## Why a local film behaves differently

Consider a planar resistor network with contacts in the same edge order and no magnetic field. Suppose $V_4<V_3$. Take the connected set of nodes that contains contact 3 and has voltage at least $V_3$. Current flows outward through every link leaving this set, so the set must contain source 1. Likewise, the connected set around contact 4 with voltage at most $V_4$ must contain drain 2.

These sets have no common node. But a path from 3 to 1 and one from 4 to 2 must cross inside the film, and in a planar network they cross at a node. This is a contradiction, so $V_4\ge V_3$.

The ballistic equations also describe a resistor network at zero field, but its links 1–3 and 2–4 cross without joining. Electron beams can pass through the same region without first equilibrating to one local voltage. That removes the obstacle to a negative sign.

## A classical estimate

Let all arms have width $W$ and sharp corners. Equal filling of many modes corresponds to uniform entry height and uniform $\sin\theta$ between $-1$ and $1$. A ray crossing the square shifts sideways by $W\tan\theta$. For $|\theta|<\pi/4$, the fraction of heights that reaches the opposite opening is $1-|\tan\theta|$. Thus

$$\frac{T_F}N=\frac12\int_{-\pi/4}^{\pi/4}(1-|\tan\theta|)\cos\theta\,d\theta$$
$$=\int_0^{\pi/4}(\cos\theta-\sin\theta)\,d\theta=\sqrt2-1=0.414.$$

There is no classical reflection here, so the remainder divides equally: $T_T/N=1-1/\sqrt2=0.293$. Consequently $R_B=-0.146\,R_0/N$.

## The wave calculation

For waves, let $k$ be the wave number, $q_n=n\pi/W$, $k_n=\sqrt{k^2-q_n^2}$ and $\phi_n(y)=\sqrt{2/W}\sin q_ny$. Away from the isolated energies where some $\sin k_nW=0$, a wave with amplitude $c_n$ on the left opening and zero on the other three is

$$c_n\phi_n(y)\frac{\sin k_n(W-x)}{\sin k_nW}.$$

Add the corresponding waves for the other openings. Their outward derivatives define a matrix $\Lambda$ acting on all amplitudes $c$. Differentiation gives $k_n\cot k_nW$ on the same side and $-k_n/\sin k_nW$ on the opposite side.

For the left and bottom sides, projection requires $J=\int_0^W\sin(q_my)\,u(y)\,dy$, where $u=\sin k_n(W-y)/\sin k_nW$. Since $u''=-k_n^2u$, $u(0)=1$ and $u(W)=0$, two integrations by parts give $-k_n^2J=q_m-q_m^2J$. Including the normalization and $\phi_n'(0)$, the matrix element is

$$\Lambda_{mn}=-\frac2W\frac{q_mq_n}{q_m^2+q_n^2-k^2}.$$

Other corners follow from $\phi_n(W-x)=(-1)^{n+1}\phi_n(x)$.

In the arms, incoming amplitudes $a$ and outgoing amplitudes $b$ satisfy $c=a+b$. With $K$ the diagonal matrix of $k_n$, the outward derivative is $iK(b-a)=iK(c-2a)$. Matching gives

$$(iK-\Lambda)c=2iKa,\qquad b=c-a.$$

The flux ratio $(k_m/k_n)|b_m|^2$ for unit input in mode $n$, summed over open modes, gives $T_{ij}$. At $kW/\pi=2.5$, an independent lattice calculation agreed with every $T_{ij}$ to within 0.003.

## A 300 nm cross

Take a density of $3\times10^{11}\,\mathrm{cm^{-2}}$, mass $0.067m_e$, temperature 4 K and hard walls. The Fermi wavelength is 45.8 nm, so $2W/\lambda_F=600/45.8=13.1$. Thermal averaging gives about 12.6 open modes, $T_F=5.308$ and $T_T=3.524$. Then

$$R_B=12906\,\Omega\times\frac{3.524-5.308}{4(3.524)(8.832)}=-185\,\Omega.$$

The adjacent and opposite two-terminal resistances are 1646 and 1461 $\Omega$; their difference reproduces $R_B$. Doubling the number of wave functions from 60 to 120 changed $R_B$ by 0.2 $\Omega$, and doubling the energy samples from 80 to 160 changed it by 0.7 $\Omega$.

The classical value at the same width and Fermi wavelength is $-144\,\Omega$. Classically $T_F=5.43$ and $T_T=3.84$, so the wave calculation lowers turning more than forward transmission. This enlarges the numerator's magnitude and reduces the denominator. These classical values use $N=2W/\lambda_F=13.1$. With the 12.6 open modes they become 5.23 and 3.70, giving $-150\,\Omega$; measured against these, the waves move weight from turning into reflection and slightly into forward transmission. The result is negative at four narrower settings too, $kW/\pi=1.5$, 2.5, 4.5 and 8.5 at zero temperature, but these points do not establish the sign at every energy.

At 20 nA, the voltages of contacts 1 to 4 are 32.9, 0, 18.3 and 14.6 $\mu$V. The probe difference is $-3.7\,\mu$V, although the source stays above the drain.

The heat received by contact $i$ is

$$Q_i=\frac2h\int(E-\mu_i)\sum_jT_{ij}(f_j-f_i)\,dE,$$

where $f_i$ is the Fermi function. For energy-independent transmission, put $d=\mu_j-\mu_i$. The integral of $(E-\mu_i)(f_j-f_i)$ vanishes at $d=0$ and has derivative $d$, because $-\partial f_j/\partial E$ has unit area and mean energy $\mu_j$. It equals $d^2/2$, so

$$Q_i=\frac1{2R_0}\sum_jT_{ij}(V_i-V_j)^2.$$

If the averaged transmissions are treated as independent of energy, this law would give 238 fW for each of contacts 1 and 2, and 92 fW for each of the floating contacts 3 and 4. The division among contacts depends on that assumption; the total does not. The total, 658 fW, equals $I^2R_{12}$. Zero net current at a probe does not mean zero heating: it exchanges carriers of different energies. Energy-dependent transmission adds Peltier terms linear in voltage, which redistribute heat but leave the total supplied power unchanged. At this small bias they exceed the quadratic terms at contacts 1 and 2: with the energy dependence kept, contact 1 receives roughly 700 fW while contact 2 is cooled by roughly 200 fW. The equal division above is therefore an illustration of the quadratic law, not the heating expected in this cross.

## Scattering and real devices

Isotropic scattering inside the square makes electrons forget their direction. Classical ray tracing, with sharp corners and clean arms held fixed, gives:

| Mean free path / $W$ | $R_BN/R_0$ |
|---|---|
| 30 | $-0.139$ |
| 3 | $-0.053$ |
| 1 | $+0.091$ |

Sampling errors here, and in the rounded-corner values below, are about 0.002 to 0.003. The sign changes between the last two entries. From path $3W$ to $W$, $T_F/N$ falls from 0.337 to 0.238 while $T_T/N$ stays near 0.296.

Scattering in the arms acts differently if it fully mixes the modes incoherently. Let $a_i$ and $b_i$ now be the mean incoming and outgoing mode populations at the junction, expressed as voltages. An arm with reflection $r_i<1$ gives $a_i=(1-r_i)V_i+r_ib_i$. A floating arm has $a_i=b_i$, hence $a_i=V_i$. The junction sees the same probe voltages for the same current, so $R_B$ is unchanged, even though scattering in the current-carrying arms raises the two-terminal resistance. This holds only for such an ideal mixer. Ordinary impurity scattering does not fill the modes equally: the current-carrying part of the distribution leans toward the arm axis, which favours straight passage. In classical ray tracing with a clean square and isotropic scattering in the arms, $R_BN/R_0$ becomes about $-0.33$ for arm length $3W$ and path $3W$, and about $-0.37$ for length $2W$ and path $W$, instead of $-0.146$. In these cases scattering in the arms and in the square push $R_B$ in opposite directions, so the table does not locate the sign change for a cross with the same disorder everywhere.

The density and mass are roughly typical of a GaAs electron gas, as is the assumed mobility of $10^6\,\mathrm{cm^2/Vs}$ for a good low-temperature sample. This mobility gives a transport mean free path of 9 $\mu$m, or 30 widths. Negative bend resistance is indeed seen in ballistic GaAs crosses, but the model's $-185\,\Omega$ is not a prediction for a particular device. Real walls are soft and corners rounded. In the classical hard-wall model, corner radii of $W/2$ and $W$ change $-0.146$ to $-0.240$ and $-0.304$ in units of $R_0/N$, about 1.6 and 2.1 times the sharp-corner magnitude. Mobility also gives little weight to small-angle scattering, which can deflect electrons out of the forward beam and is not modelled here. The electron–electron scattering length in the numerical output, 35 $\mu$m, is a rough estimate for an electron injected with excess energy $k_BT$; for a thermal electron it is shorter, roughly 4 to 6 $\mu$m from the random-phase quasiparticle lifetime, still more than ten arm widths. Nonparabolicity of the in-plane motion raises the mass by about 1% at this Fermi energy; confinement across the electron layer can add a similar amount. The source–drain voltage is about one tenth of $k_BT/e$, consistent with linear response. Further values are in the numerical output below.

## Calculated quantities

```
arm width 300 nm, density 3.0e+11 cm^-2
mobility 1.0e+06 cm2/Vs, mass 0.067 m_e
temperature 4.0 K, current 20 nA
h/(2e^2) = 12906.4 ohm
Fermi energy 10.72 meV, kT 0.345 meV
Fermi wavelength 45.8 nm, nu = 13.11
mean open modes per arm 12.62
TF = 5.308, TT = 3.524, reflection = 0.268
bend resistance -184.9 ohm
two-terminal adjacent 1646.1 ohm, opposite 1461.2 ohm
(V4-V3)/(V1-V2) = -0.1123
V1..V4 (microvolt): 32.923 0.000 18.311 14.612
heat in contacts 1..4 (fW): 237.68 237.68 91.55 91.55
total heat 658.46 fW
I*(V4-V3) = -73.97 fW (not a power)
share of thermal samples with R_B<0: 1.000
R_B shift, 60 to 120 modes: -0.19 ohm
R_B shift, 80 to 160 energies: 0.68 ohm
classical TF/N 0.4142, TT/N 0.2929
ray-grid TF/N 0.4142
classical R_B: -0.1464 h/(2e^2 N)
classical R_B at example nu: -144.2 ohm
quantum near nu=40: TF/nu 0.4117, TT/nu 0.2841
largest T gap, lattice vs modes, nu=2.5: 0.0029
nu=1.5: TF 0.697, TT 0.138, R_B -15691 ohm (0 K)
nu=2.5: TF 0.879, TT 0.508, R_B -1701 ohm (0 K)
nu=4.5: TF 1.763, TT 1.078, R_B -720 ohm (0 K)
nu=8.5: TF 3.456, TT 2.211, R_B -320 ohm (0 K)
random scatterers with R_B<0: 89 of 200
smallest planar-grid (V4-V3)/(V1-V2): 3.81e-02
mean free path 9.04 um = 30.1 widths
classical ray tracing, R_B in h/(2e^2 N):
path/W 30.1: TF/N 0.407, TT/N 0.293, R_B -0.1386
path/W 3.0: TF/N 0.337, TT/N 0.297, R_B -0.0532
path/W 1.0: TF/N 0.238, TT/N 0.295, R_B 0.0906
path/W 0.3: TF/N 0.101, TT/N 0.254, R_B 0.4224
path/W 0.1: TF/N 0.035, TT/N 0.169, R_B 0.9732
corner radius/W 0.5: TF/N 0.407, TT/N 0.250, R_B -0.2401
corner radius/W 1.0: TF/N 0.405, TT/N 0.229, R_B -0.3042
statistical error of clean sharp-cross R_B: 0.0016
electron-electron path, rough: 35 um
nonparabolic mass change, rough: 1.2 %
e(V1-V2)/kT = 0.096
```
